\section{Impurity incorporation from residual gas: limits and scaling}

\subsection{The dilute law}

A metal film grows by physical vapour deposition in a residual gas of partial pressure $p$, temperature $T$ and molecular mass $m$. The gas is ideal, with a Maxwell distribution of velocities at the surface. The number of molecules that strike unit area in unit time is then
\begin{equation}
\Phi=\frac{p}{k_BT}\int_0^\infty v\,\sqrt{\frac{m}{2\pi k_BT}}\;e^{-mv^2/2k_BT}\,dv=\frac{p}{\sqrt{2\pi mk_BT}} .
\label{eq:flux}
\end{equation}
Let the clean metal have mass density $\rho$, molar mass $M_f$ and atomic density $n_f=\rho N_A/M_f$. The growth rate $R$ is defined as the thickness of clean metal deposited per unit time, so metal atoms are added at the rate $G=n_fR$ per unit area. A molecule that meets a bare site sticks with probability $s$. If the surface stays nearly bare and every molecule that sticks is buried, the number of impurity molecules per film atom is
\begin{equation}
x=\frac{s\Phi}{G}=\frac{s\,p\,M_f}{\rho N_AR\sqrt{2\pi mk_BT}} .
\label{eq:dilute}
\end{equation}

With $n_s$ metal atoms per unit area of surface, two times can be formed:
\begin{equation}
t_m=\frac{n_s}{s\Phi}=\frac{n_s\sqrt{2\pi mk_BT}}{s\,p},\qquad
\tau_b=\frac{n_s}{G},\qquad x=\frac{\tau_b}{t_m}.
\label{eq:times}
\end{equation}
The monolayer time $t_m$ is the time in which one molecule per surface atom would stick at the bare-surface rate. The burial time $\tau_b$ is the time in which one monolayer of metal arrives. The dilute impurity content is their ratio.

\subsection{Dimensional analysis}

Suppose that $\Phi$ depends on $p$, $m$ and $k_BT$ alone, and put $\Phi\propto p^a m^b(k_BT)^c$. Matching the powers of mass, length and time gives
\begin{equation}
a+b+c=0,\qquad -a+2c=-2,\qquad -2a-2c=-1,
\end{equation}
with the single solution $a=1$, $b=c=-1/2$. Dimensions thus fix every exponent in Eq.~(\ref{eq:flux}), and the integral supplies the factor $1/\sqrt{2\pi}$.

To go beyond the dilute law, let the surface offer $n_a$ adsorption sites per unit area, and let an adsorbed molecule desorb at the rate $k_d$. The impurity content $C$, in molecules per film atom, then depends on $s\Phi$, $G$, $n_s$, $n_a$ and $k_d$. These five quantities contain two dimensions, length and time, and leave three independent groups:
\begin{equation}
x=\frac{s\Phi}{G},\qquad q=\frac{n_a}{n_s},\qquad \delta=k_d\tau_b=\frac{k_dn_s}{G}.
\end{equation}
Here $q$ is the capacity of the surface in molecules per surface atom, and $\delta$ compares desorption with burial.

\subsection{A surface balance that joins the regimes}

Let $\theta$ be the occupied fraction of the sites. Molecules stick on empty sites only, arriving metal covers the surface at random, and freshly deposited metal is bare. Then
\begin{equation}
n_a\frac{d\theta}{dt}=s\Phi(1-\theta)-\frac{n_a}{\tau_b}\theta-n_ak_d\theta .
\label{eq:balance}
\end{equation}
In the steady state, division by $G$ gives $x(1-\theta)=q(1+\delta)\theta$. Molecules are buried at the rate $n_a\theta/\tau_b=qG\theta$ per unit area, so $C=q\theta$ and
\begin{equation}
C=\frac{x}{1+\delta+x/q}.
\label{eq:main}
\end{equation}

The same result follows from the history of single patches. Under random covering, the ages $t$ of exposed patches have the distribution $e^{-t/\tau_b}/\tau_b$. With $r=x/q+\delta$, a patch of age $t$ has the coverage $(x/qr)(1-e^{-rt/\tau_b})$. The average over ages is $(x/q)/(1+r)$, which is $C/q$.

Equation~(\ref{eq:main}) gives $x/C-1=\delta+x/q$. The dilute law therefore overestimates the content by the fraction $\delta+x/q$, and it holds when both terms are small.

\subsection{Regimes of each parameter}

\paragraph{Pressure and sticking probability.} At fixed $p$, both enter through $x\propto sp$. The two limits of Eq.~(\ref{eq:main}) are
\begin{align}
C&=\frac{x}{1+\delta}\left[1-\frac{x}{q(1+\delta)}+\dots\right], & x&\ll q(1+\delta),\label{eq:lowp}\\
C&=q\left[1-\frac{q(1+\delta)}{x}+\dots\right], & x&\gg q(1+\delta).\label{eq:highp}
\end{align}
The leading terms meet at $x=q(1+\delta)$, where $C=q/2$. The crossover pressure is
\begin{equation}
p_*=\frac{q(1+\delta)\,G\sqrt{2\pi mk_BT}}{s}.
\label{eq:pstar}
\end{equation}

\paragraph{Capacity.} Equation~(\ref{eq:lowp}) is also the limit of large $q$, in which the capacity drops out of the leading term. Equation~(\ref{eq:highp}) is the limit of small $q$, in which the capacity sets the content. The crossover lies at $q=x/(1+\delta)$.

\paragraph{Growth rate.} Write $x=R_x/R$ and $\delta=R_d/R$, with $R_x=s\Phi/n_f$ and $R_d=k_dn_s/n_f$. Then
\begin{equation}
C=\frac{R_x}{R+R_c},\qquad R_c=R_d+\frac{R_x}{q}.
\label{eq:rate}
\end{equation}
For fast growth, $C=(R_x/R)(1-R_c/R+\dots)$. For slow growth, $C=(R_x/R_c)(1-R/R_c+\dots)$, and the leading term no longer depends on $R$. With $K=s\Phi/(n_ak_d)$ this term is
\begin{equation}
\frac{R_x}{R_c}=\frac{qK}{1+K},
\end{equation}
the Langmuir isotherm: slow growth buries the coverage that adsorption and desorption alone would set. The crossover is at $R=R_c$.

\paragraph{Film temperature.} Let the film be at $T_s$, and let $k_d=\nu e^{-E/k_BT_s}$ with constant $\nu$ and $E$, while $s$ does not depend on $T_s$. With $C_0=x/(1+x/q)$,
\begin{align}
C&=C_0\left[1-\frac{\delta}{1+x/q}+\dots\right], & \delta&\ll 1+x/q,\\
C&=\frac{x}{\delta}\left[1-\frac{1+x/q}{\delta}+\dots\right], & \delta&\gg 1+x/q.
\end{align}
The content is half of $C_0$ at $\delta=1+x/q$, that is, at
\begin{equation}
T_*=\frac{E}{k_B\Lambda},\qquad \Lambda=\ln\frac{\nu\tau_b}{1+x/q},
\label{eq:tstar}
\end{equation}
provided $\Lambda>0$. More generally $C/C_0=1/(1+y)$ at $T_s=E/[k_B(\Lambda-\ln y)]$. The values $y=1/9$ and $y=9$ mark the fall from nine tenths to one tenth of $C_0$, provided $\Lambda>\ln 9$. At fixed $T_s$, the same crossover in the binding energy lies at $E=k_BT_s\Lambda$.

\paragraph{Gas temperature, molecular mass and film density.} At fixed $p$ and $T_s$, $x\propto(mT)^{-1/2}$. The local exponents of Eq.~(\ref{eq:main}) are
\begin{equation}
\frac{\partial\ln C}{\partial\ln p}=\frac{1+\delta}{1+\delta+x/q},\qquad
\frac{\partial\ln C}{\partial\ln T}=\frac{\partial\ln C}{\partial\ln m}=-\frac12\,\frac{1+\delta}{1+\delta+x/q}.
\end{equation}
The second exponent runs from $-1/2$ at small $x$ to zero at large $x$. The film density enters the dilute law through $G$. The number of impurity molecules per unit volume of metal, $n_fx=s\Phi/R$, does not depend on it.

\subsection{Fixed gas load: the film as a pump}

So far $p$ was the pressure during growth. Now let a leak supply $\dot N$ molecules per unit time to a well-mixed chamber with pumping speed $S$ (volume per unit time). Film grows on a total area $A$, with $x\ll q$ and $\delta\ll1$, so that $C=x$. With $u=\sqrt{k_BT/2\pi m}$ the balance is
\begin{equation}
\dot N=\frac{p}{k_BT}\,(S+sAu).
\label{eq:load}
\end{equation}
Before growth the pressure is $p_0=\dot Nk_BT/S$. During growth it is $p=p_0/(1+\beta)$, with $\beta=sAu/S$, and
\begin{equation}
C=\frac{\dot N}{AG}\,\frac{\beta}{1+\beta}.
\label{eq:getter}
\end{equation}
For $\beta\ll1$ this is $C=(s\dot Nu/SG)(1-\beta+\dots)$, proportional to $s$ and to $(T/m)^{1/2}$ at fixed $\dot N$ and $S$. For $\beta\gg1$ it is $C=(\dot N/AG)(1-1/\beta+\dots)$: the film takes up nearly the whole leak, and $s$, $T$ and $m$ drop out of the leading term. The crossover is at $s_*=S/(Au)$. Inserting $p_0$ for $p$ in Eq.~(\ref{eq:dilute}) overestimates the content by the factor $1+\beta$.

\subsection{Carbon monoxide in a niobium film}

Consider a model film with the atomic mass of niobium, 92.91 amu, growing at 0.5 nm/s in carbon monoxide of molecular mass 28.01 amu at 10⁻⁶ Pa and 300 K. The film is at 300 K. The assumed surface and film parameters are $\rho=$ 8.5 g/cm$^3$, $s=$ 0.5, $q=$ 0.5, $n_s=$ 10¹⁵ cm$^{-2}$, $\nu=$ 10¹³ s$^{-1}$ and $E=$ 1.5 eV. The results below belong to this model.

The burial time is 0.363 s and the monolayer time is 696 s. Their ratio gives $x=$ 0.0522 per cent. The correction $x/q$ is 0.104 per cent of this value, and $\delta=$ 2.3 × 10⁻¹³, so the dilute law applies. At $10^{-6}$ Torr the monolayer time is 2.6 s for $s=1$ and 5.2 s for the assumed $s$.

The crossover pressure from Eq.~(\ref{eq:pstar}) is 9.58 × 10⁻⁴ Pa. Table~\ref{tab:pressure} follows the content through it.

\begin{table}[h]
\centering
\caption{Dilute estimate $x$ and content $C$ from Eq.~(\ref{eq:main}) for the model film.}
\label{tab:pressure}
\begin{tabular}{lll}
\hline
$p$ (Pa) & $x$ (per cent) & $C$ (per cent)\\
\hline
10⁻⁶ & 0.0522 & 0.0521\\
10⁻⁴ & 5.22 & 4.72\\
10⁻³ & 52.2 & 25.5\\
0.1 & 5220 & 49.5\\
\hline
\end{tabular}
\end{table}

Solving Eq.~(\ref{eq:main}) for the pressure gives the largest value compatible with a permitted content $C_t<q$:
\begin{equation}
p_t=\frac{(1+\delta)\,C_t}{1-C_t/q}\;\frac{G\sqrt{2\pi mk_BT}}{s}.
\label{eq:target}
\end{equation}
For $C_t=$ 0.01 per cent this is 1.92 × 10⁻⁷ Pa.

At the original pressure, the growth rate below which the content levels off is $R_c=$ 5.22 × 10⁻⁴ nm/s. The film temperature at which desorption halves the content is $T_*=$ 602 K. The content falls from nine tenths to one tenth of $C_0$ between 559 K and 651 K. Tenfold faster growth moves $T_*$ to 654 K, because the burial time enters through a logarithm. With the film at 700 K and the original growth rate, $\delta=$ 57.6 and the content is 8.90 × 10⁻⁴ per cent.

For the film as a pump, assume $S=$ 1 m$^3$/s and $A=$ 0.1 m$^2$. The crossover sticking probability is $s_*=$ 0.0840, below the assumed $s$, and $\beta=$ 5.95. A pressure of 10⁻⁶ Pa during growth then corresponds to 6.95 × 10⁻⁶ Pa before growth under the same leak. The film takes up the fraction $\beta/(1+\beta)=$ 0.856 of the leaking gas.

Each incorporated molecule carries one carbon and one oxygen atom. If both remain in the film, the atomic fraction of foreign atoms is
\begin{equation}
f=\frac{2C}{1+2C}=2C\,(1-2C+\dots),
\end{equation}
which is 0.104 per cent for the film at 300 K and 10⁻⁶ Pa.